# Complex band structure in a nearly-free-electron gap

An energy inside a band gap has no travelling Bloch wave. It does have solutions that decay into the crystal, and those are the ones a surface state is built from. This guide derives their decay constant, energy and phase. At each **Predict** prompt, cover the lines below it and answer first.

## 1. Premises and conventions

1. An electron of mass $m$ moves along the surface normal $z$, with zero wavevector parallel to the surface. The half-crystal fills $z>0$.
2. Inside the crystal the potential has period $d=2\pi/G$ and a single Fourier pair:
$$V(z)=2V_G\cos Gz=V_G\left(e^{iGz}+e^{-iGz}\right).$$
The coefficient $V_G$ is real, nonzero and of either sign. The mean potential is the zero of energy.
3. The wave function is restricted to two plane waves,
$$\psi(z)=a\,e^{ikz}+b\,e^{i(k-G)z}.$$
4. With $k=G/2+\kappa$, the real part of $\kappa$ is taken in $-G/2\le \mathrm{Re}\,\kappa\le G/2$. This selects one representative among wavevectors that differ by $G$.
5. Write
$$E_M=\frac{\hbar^2}{2m}\left(\frac G2\right)^2,\qquad 0<|V_G|<E_M .$$

In an infinite crystal a complex $\kappa$ is excluded, because $\psi$ would grow without limit on one side. In the half-crystal a positive imaginary part is allowed, since $\psi$ is then bounded throughout $z>0$.

## 2. The two-wave equations

Insert $\psi$ into
$$-\frac{\hbar^2}{2m}\psi''+V(z)\psi=E\psi$$
and keep the coefficients of the two retained waves. The term $V_Ge^{-iGz}$ turns the first wave into the second, and $V_Ge^{iGz}$ does the reverse. Hence
$$\left[\frac{\hbar^2}{2m}\left(\frac G2+\kappa\right)^2-E\right]a+V_G\,b=0,$$
$$V_G\,a+\left[\frac{\hbar^2}{2m}\left(\kappa-\frac G2\right)^2-E\right]b=0.$$

Define
$$X=\frac{\hbar^2\kappa^2}{2m},\qquad \Lambda=\frac{\hbar^2G\kappa}{2m},\qquad \Lambda^2=4E_MX .$$
The two square brackets become $E_M+X\pm\Lambda-E$. A nonzero pair $(a,b)$ requires a vanishing determinant:
$$(E-E_M-X)^2=V_G^2+4E_MX. \tag{1}$$

Taking the square root gives
$$E=E_M+X\pm\sqrt{V_G^2+4E_MX}. \tag{2}$$
At $\kappa=0$ the energies are $E_M\pm|V_G|$. Their midpoint is $E_M$.

> **Predict.** Fix a real energy between $E_M-|V_G|$ and $E_M+|V_G|$. Is $\kappa$ real, imaginary, or a mixture of both?

## 3. Why $\kappa$ is imaginary in the gap

Expand equation (1) as a quadratic in $X$:
$$X^2-2(E+E_M)X+(E-E_M)^2-V_G^2=0. \tag{3}$$
Its roots are
$$X_\pm=E+E_M\pm S,\qquad S=\sqrt{4E_ME+V_G^2}. \tag{4}$$

For an energy between the two values found at $\kappa=0$, premise 5 gives $E>E_M-|V_G|>0$. So $S$ is real and both roots are real. Their product is $(E-E_M)^2-V_G^2$, which is negative, so one root is positive and the other is negative.

- **The positive root.** Since $E>0$ and $S>0$, $X_+>E_M$. The corresponding $\kappa$ is real with $|\kappa|>G/2$, which premise 4 excludes.
- **The negative root.** Here $X_-<0$, so $\kappa=\pm iq$ with $q>0$.

The answer is therefore purely imaginary. No real $\kappa$ in the chosen range belongs to these energies, so they form a gap. Just outside either edge the product of the roots is positive. The small root $X_-$ is then positive too, and a real $\kappa$ returns. The points $E_M\pm|V_G|$ are thus the gap edges.

## 4. The energy as a function of $q$

> **Predict.** Put $\kappa=iq$ into equation (2). Which signs change, and what limits $q$ if $E$ is to stay real?

The replacement makes $X=-\hbar^2q^2/2m$. Both places where $X$ occurs change sign:
$$\boxed{E=\frac{\hbar^2}{2m}\left(\frac{G^2}{4}-q^2\right)\pm\sqrt{V_G^2-\left(\frac{\hbar^2Gq}{2m}\right)^2}} \tag{5}$$

The energy is real as long as the square root is real, which requires
$$q\le q_{\max}=\frac{2m|V_G|}{\hbar^2G}. \tag{6}$$
For $q>q_{\max}$ the two energies are complex conjugates of each other.

At $q=0$ the two signs give the two gap edges. At $q=q_{\max}$ the square root vanishes and the two branches meet. The arc with $q\ge0$ therefore runs from one edge to the other. Equation (5) contains $q$ only through $q^2$, so the arc with $q\le0$ is its mirror image. Together they form a closed loop in the plane of $q$ and $E$.

## 5. The decay constant at a given energy

A surface problem supplies $E$ and asks for $q$. With
$$T=\frac{\hbar^2q^2}{2m}=-X_-,$$
equation (4) gives
$$\boxed{\frac{\hbar^2q^2}{2m}=S-E-E_M,\qquad S=\sqrt{4E_ME+V_G^2}} \tag{7}$$
Each gap energy has one positive $q$.

> **Predict.** Is the decay fastest at midgap, above it, or below it?

Differentiate:
$$\frac{dT}{dE}=\frac{2E_M}{S}-1 .$$
Since $S$ increases with $E$, this derivative changes from positive to negative where $S=2E_M$. That condition marks the maximum of $T$, at
$$E_b=E_M-\frac{V_G^2}{4E_M}. \tag{8}$$
The decay is fastest below midgap. The point lies inside the gap, because $|V_G|<E_M$ makes the shift smaller than $|V_G|$.

Check the height of the maximum. At $S=2E_M$,
$$T=E_M-E_b=\frac{V_G^2}{4E_M}=\frac{2mV_G^2}{\hbar^2G^2}.$$
Multiplying by $2m/\hbar^2$ and taking the root reproduces $q_{\max}$ in equation (6).

> **Predict.** How does $q$ leave zero as the energy enters the gap: linearly, or as a square root?

At the edges $S=2E_M\pm|V_G|$, with the upper sign for the upper edge. The slope there is
$$\frac{dT}{dE}=\mp\frac{|V_G|}{2E_M\pm|V_G|}.$$
It is finite and nonzero, so to leading order $T$ is proportional to the distance from the edge. Because $T\propto q^2$, the decay constant rises as the square root of that distance.

## 6. The wave function

Let
$$A=\frac{\hbar^2Gq}{2m},\qquad \eta=E-E_M+T .$$
Equation (5) says $\eta=\pm\sqrt{V_G^2-A^2}$, or equivalently $\eta^2+A^2=V_G^2$. Choose $\kappa=+iq$, which decays into the half-crystal. The first two-wave equation becomes
$$(iA-\eta)a+V_Gb=0,\qquad\text{so}\qquad \frac ba=\frac{\eta-iA}{V_G}. \tag{9}$$

> **Predict.** What is the modulus of $b/a$, and what does it imply about the shape of $\psi$?

The modulus squared is $(\eta^2+A^2)/V_G^2=1$. The two waves have equal weight and differ in phase alone. Write $b/a=e^{-2i\delta}$, so that
$$\cos2\delta=\frac{\eta}{V_G},\qquad \sin2\delta=\frac{\hbar^2Gq}{2mV_G}. \tag{10}$$

Choose the overall factor so that $a=e^{i\delta}/2$ and $b=e^{-i\delta}/2$. With $k=G/2+iq$ the exponentials are $e^{ikz}=e^{-qz}e^{iGz/2}$ and $e^{i(k-G)z}=e^{-qz}e^{-iGz/2}$. Their sum is
$$\boxed{\psi(z)=e^{-qz}\cos\left(\frac{Gz}{2}+\delta\right),\qquad |\sin2\delta|=\frac{\hbar^2Gq}{2m|V_G|}=\frac{q}{q_{\max}}} \tag{11}$$

The other sign, $k=G/2-iq$, reverses $A$ and hence $\delta$. It gives $e^{qz}\cos(Gz/2-\delta)$, the decaying solution for a crystal filling $z<0$.

The sine alone does not tell the upper part of the loop from the lower part. The cosine does, because $\eta$ changes sign at $E_b$. Follow the solution with $q\ge0$ from the upper edge to the lower edge:

| Sign of $V_G$ | $\delta$ at upper edge | $\delta$ at $E_b$ | $\delta$ at lower edge |
|---|---|---|---|
| $V_G>0$ | $0$ | $\pi/4$ | $\pi/2$ |
| $V_G<0$ | $-\pi/2$ | $-\pi/4$ | $0$ |

For $V_G>0$ the upper edge state is thus $\cos(Gz/2)$, and the lower one is $\sin(Gz/2)$ up to a sign. For $V_G<0$ these roles are exchanged.

## 7. Put the solution back into the equation

> **Predict.** If the full potential acts on $\psi$ of equation (11), which waves should remain on the right-hand side?

Let $\theta=Gz/2+\delta$. Differentiating twice gives
$$-\frac{\hbar^2}{2m}\psi''=e^{-qz}\left[(E_M-T)\cos\theta-A\sin\theta\right].$$
Subtract $E\psi$ and use $E=E_M-T+\eta$, $\eta=V_G\cos2\delta$ and $A=V_G\sin2\delta$:
$$-\frac{\hbar^2}{2m}\psi''-E\psi=-V_Ge^{-qz}\cos(\theta-2\delta)=-V_Ge^{-qz}\cos\left(\frac{Gz}{2}-\delta\right).$$
The product formula for cosines gives
$$V(z)\psi=V_Ge^{-qz}\left[\cos\left(\frac{3Gz}{2}+\delta\right)+\cos\left(\frac{Gz}{2}-\delta\right)\right].$$
Adding the two lines leaves
$$-\frac{\hbar^2}{2m}\psi''+V\psi-E\psi=V_Ge^{-qz}\cos\left(\frac{3Gz}{2}+\delta\right). \tag{12}$$
The remainder contains $e^{\pm 3iGz/2}$, two of the waves left out by premise 3. Both retained components cancel, which confirms the energy, the decay constant and the phase together.

## 8. From one layer to the next

> **Predict.** Move by one period $d=2\pi/G$. What happens to the sign and size of $\psi$?

The argument of the cosine advances by $\pi$, and the exponential acquires a factor $e^{-qd}$:
$$\psi(z+d)=-e^{-qd}\psi(z),\qquad |\psi(z+d)|^2=e^{-2qd}|\psi(z)|^2. \tag{13}$$
The sign alternates because $\mathrm{Re}\,k=G/2$. The density falls by the same factor in each successive period.

## 9. Illustration: a model of the $X_{4'}$–$X_1$ gap of Ag along [100]

In an fcc crystal with cube edge $a_c$, the layers normal to [100] are $d=a_c/2$ apart. Hence $G=4\pi/a_c$, and the point $X$ lies at $G/2$. Take the free-electron mass for $m$ and place the origin of $z$ on an atomic layer. The state labelled $X_1$ is even about that origin and corresponds to $\cos(Gz/2)$. The state labelled $X_{4'}$ is odd and corresponds to $\sin(Gz/2)$.

The model uses these assumed parameters:

- cube edge $a_c=$ 0.4 nm;
- $X_{4'}$ as the lower edge and $X_1$ as the upper edge, so that $V_G>0$;
- $V_G=$ 2.5 eV, which makes the gap 5.00 eV wide;
- lower edge 1.5 eV above the Fermi level.

The energy to be examined is the vacuum level. It lies above the Fermi level by the work function of Ag(100), 4.36 eV (compiled value, Patra 2017).

> **Predict.** Is the vacuum level inside the model's gap, and on which side of $E_b$?

Midgap is 4.00 eV above the Fermi level, so the vacuum level has $E-E_M=$ 0.360 eV. This is smaller in magnitude than $V_G$, and the energy is inside the gap. It is above midgap and therefore above $E_b$.

**Step 1: the scales.** The reciprocal vector is $G=$ 31.4 nm⁻¹, and $E_M=$ 9.40 eV. The condition $|V_G|<E_M$ holds. Measured from the model's mean potential, the vacuum level is at $E=$ 9.76 eV.

**Step 2: the tip of the loop.** Equation (6) gives $q_{\max}=$ 2.089 nm⁻¹. By equation (8) it is reached 0.166 eV below midgap.

**Step 3: the decay constant.** Equation (7) gives $T=$ 0.159 eV and
$$q=2.043\ \mathrm{nm^{-1}}.$$
The amplitude envelope falls by a factor $e$ over $1/q=$ 0.489 nm.

**Step 4: the phase.** Here $\eta=$ 0.519 eV, and equation (10) gives $\delta=$ 39.0 degrees. The positive $\eta$ places the state on the upper part of the loop, between the even edge state at $\delta=0$ and the tip at $\delta=\pi/4$.

**Step 5: the layers.** With $d=$ 0.200 nm, equation (13) gives $e^{-2qd}=$ 0.442. In this model, a state at the vacuum level keeps that fraction of its density from one atomic layer to the next.